\section*{Intrinsic thickness for the widest bandwidth of a silicon p-i-n}

\textbf{Student:} A thicker intrinsic layer lowers the capacitance of a photodiode. So thicker should mean faster, and I see no reason for a best thickness.

\textbf{Lecturer:} The carriers must also cross the layer, and that takes longer when it is thicker. Let the layer have thickness \(d\), area \(A\) and absolute permittivity \(\varepsilon=\varepsilon_r\varepsilon_0\), and let it be fully depleted. Carriers drift at speed \(v\). The transit-limited bandwidth and the capacitance are taken as
\begin{equation}
f_{\mathrm{tr}}=\frac{\kappa v}{d},\qquad C=\frac{\varepsilon A}{d},
\label{eq:model}
\end{equation}
where \(\kappa\) is a dimensionless constant. The capacitance discharges through a total resistance \(R\).

\textbf{Student:} Bandwidth in hertz or in radians per second?

\textbf{Lecturer:} In hertz, and at the frequency where the squared signal amplitude has dropped to half its low-frequency value. For the \(RC\) circuit that squared amplitude is proportional to \(1/[1+(2\pi fRC)^2]\), which is one half when \(2\pi fRC=1\). Hence
\begin{equation}
f_{RC}=\frac{1}{2\pi RC}=\frac{d}{2\pi R\varepsilon A}.
\label{eq:rc}
\end{equation}
The last premise is the rule that combines the two limits into one bandwidth \(f\):
\begin{equation}
\frac{1}{f^2}=\frac{1}{f_{\mathrm{tr}}^2}+\frac{1}{f_{RC}^2}.
\label{eq:rule}
\end{equation}
With the abbreviations \(p=\kappa v\) and \(q=2\pi R\varepsilon A\), it becomes
\begin{equation}
g(d)\equiv\frac{1}{f^2}=\frac{d^2}{p^2}+\frac{q^2}{d^2}.
\label{eq:g}
\end{equation}
The first term grows with \(d\) and the second falls. The widest bandwidth belongs to the smallest \(g\).

\textbf{Student:} Then I set the two terms equal and I am done.

\textbf{Lecturer:} Equality of a rising and a falling term does not by itself mark the minimum of their sum. Let us derive the minimum and see afterwards whether the terms are equal there.

\subsection*{First derivation: the slope}

\textbf{Lecturer:} Differentiate \eqref{eq:g} and bring the result over one denominator:
\begin{equation}
g'(d)=\frac{2d}{p^2}-\frac{2q^2}{d^3}
=\frac{2\,(d^4-p^2q^2)}{p^2d^3}.
\label{eq:slope}
\end{equation}
For positive \(d\) the denominator is positive, so the sign of the slope is the sign of \(d^4-p^2q^2\).

\textbf{Student:} A zero of the slope could be a maximum, or a minimum that some distant thickness beats.

\textbf{Lecturer:} The sign settles both objections. The slope is negative for every \(d<\sqrt{pq}\) and positive for every \(d>\sqrt{pq}\). So \(g\) falls all the way to \(\sqrt{pq}\) and rises all the way after it, which makes this point the minimum over all positive thicknesses:
\begin{equation}
d_{\mathrm{opt}}=\sqrt{pq}=\sqrt{2\pi R\varepsilon A\,\kappa v}.
\label{eq:dopt}
\end{equation}
Insert \(d^2=pq\) into \eqref{eq:g}. Each term gives \(q/p\), so \(g=2q/p\) and
\begin{equation}
f_{\max}=\sqrt{\frac{p}{2q}}=\sqrt{\frac{\kappa v}{4\pi R\varepsilon A}}.
\label{eq:fmax}
\end{equation}

\textbf{Student:} So the terms are equal after all.

\textbf{Lecturer:} In this model, yes. At the optimum \(f_{\mathrm{tr}}=f_{RC}=\sqrt2\,f_{\max}\). Later we will change the capacitance and the equality will fail.

\subsection*{Second derivation: which bandwidths can be reached}

\textbf{Student:} I would like a route that does not lean on a derivative.

\textbf{Lecturer:} Then turn the question round. Demand a bandwidth of at least \(F>0\), and ask whether any thickness delivers it. The demand is \(g(d)\le 1/F^2\). Write \(x=d^2\) and multiply by \(x\), which is positive:
\begin{equation}
\frac{x^2}{p^2}-\frac{x}{F^2}+q^2\le 0.
\label{eq:quad}
\end{equation}
The left side is a parabola in \(x\) that opens upwards. It reaches zero or below for some real \(x\) exactly when its discriminant is not negative:
\begin{equation}
\frac{1}{F^4}-\frac{4q^2}{p^2}\ge 0
\quad\Longleftrightarrow\quad
F^2\le\frac{p}{2q}.
\label{eq:disc}
\end{equation}

\textbf{Student:} A real \(x\) is not enough. It has to be the square of a thickness, so it must be positive.

\textbf{Lecturer:} The two roots have the sum \(p^2/F^2\) and the product \(p^2q^2\). Both are positive, so real roots are positive roots. Every \(F\) allowed by \eqref{eq:disc} can therefore be reached, and no larger one can. The largest is \(F=\sqrt{p/(2q)}\), which is \eqref{eq:fmax}. There the discriminant vanishes and the two roots merge into
\begin{equation}
x=\frac{p^2}{2F^2}=\frac{p^2}{2}\,\frac{2q}{p}=pq,
\end{equation}
so \(d=\sqrt{pq}\), which is \eqref{eq:dopt}.

\textbf{Student:} Same answer, more work. What did I gain?

\textbf{Lecturer:} The tolerance. For \(F<f_{\max}\) the demand is met between two edges, the square roots of the roots of \eqref{eq:quad}. Since \(4q^2/p^2=1/f_{\max}^4\), they are
\begin{equation}
d_\pm=\frac{p}{\sqrt2\,F}\left[1\pm\sqrt{1-\left(\frac{F}{f_{\max}}\right)^4}\,\right]^{1/2}.
\label{eq:window}
\end{equation}
From the product of the roots, \(d_+d_-=pq=d_{\mathrm{opt}}^2\). The optimum is the geometric mean of the edges.

\subsection*{A diode of 400 square micrometres}

\textbf{Student:} Put in numbers. I have a silicon p-i-n of 400~\(\mu\mathrm{m}^2\) for a link at 850~nm.

\textbf{Lecturer:} For the permittivity we take the compiled static dielectric constant of silicon, \(\varepsilon_r=11.7\) at 300~K (Ioffe Institute). The rest is a model with assumed values: \(R=50~\Omega\), \(v=100000\)~m/s and \(\kappa=0.45\). Equations \eqref{eq:dopt} and \eqref{eq:fmax} then give
\begin{equation}
d_{\mathrm{opt}}=0.765~\mu\mathrm{m},\qquad
f_{\max}=41.6~\mathrm{GHz}.
\end{equation}
Each separate limit, transit and \(RC\), lies at 58.8~GHz.

\textbf{Student:} My link needs 30~GHz. Must I hit that thickness?

\textbf{Lecturer:} No. Equation \eqref{eq:window} allows anything from 0.406 to 1.44~\(\mu\mathrm{m}\).

\textbf{Student:} Then I take the optimum anyway, because it is the best diode.

\textbf{Lecturer:} It has the widest bandwidth, but \eqref{eq:g} says nothing about how much light is absorbed. A photon at 850~nm carries 1.46~eV, more than the compiled band gap of 1.12~eV at 300~K (Wing 2021), so its energy suffices to lift an electron across the gap. Let the light cross the layer once along its thickness, without reflection, and assume an absorption coefficient \(\beta=500~\mathrm{cm}^{-1}\). The absorbed fraction of the light that enters is
\begin{equation}
\eta=1-e^{-\beta d}.
\end{equation}
This model gives 3.75\% at \(d_{\mathrm{opt}}\) and 6.97\% at the upper edge \(d_+\). Since \(\eta\) rises with \(d\), the upper edge absorbs the most among all thicknesses that meet your demand.

\subsection*{What each route assumes}

\textbf{Student:} If both routes start from \eqref{eq:g}, how independent are they?

\textbf{Lecturer:} They share the physics and differ in the mathematics. Both assume the following.
\begin{itemize}
\item The two limits combine by \eqref{eq:rule}. Neither route proves that rule.
\item The layer is a fully depleted parallel-plate capacitor, and no other capacitance loads the circuit.
\item \(\kappa\), \(v\), \(R\), \(\varepsilon\) and \(A\) stay fixed while \(d\) varies. For \(v\), this means that the bias is adjusted with \(d\) so that the drift speed keeps its value.
\item Every positive \(d\) is available.
\end{itemize}
The first route also needs \(g\) to be differentiable, with a slope whose sign is known for all positive \(d\). The second needs no derivative, but it needs the demand to become a quadratic inequality in \(d^2\).

\textbf{Student:} Show me a case where that difference matters.

\textbf{Lecturer:} Add a fixed capacitance \(C_p\) in parallel, from a bond pad for instance, and write \(s=2\pi RC_p\). Then
\begin{equation}
g(d)=\frac{d^2}{p^2}+\left(\frac{q}{d}+s\right)^2 .
\label{eq:pad}
\end{equation}
Expanding the square produces the term \(2qs/d\). After multiplication by \(d^2\) it is linear in \(d\), so the inequality is no longer quadratic in \(d^2\) and the discriminant in \eqref{eq:disc} does not apply. The slope still works:
\begin{equation}
g'(d)=\frac{2\,[\,d^4-p^2q\,(q+sd)\,]}{p^2d^3}.
\label{eq:padslope}
\end{equation}

\textbf{Student:} Does the optimum move up or down?

\textbf{Lecturer:} Up. For \(d\le\sqrt{pq}\) we have \(d^4\le p^2q^2\), so the bracket is negative and \(g\) is still falling at the old optimum. For large \(d\) the term \(d^4\) dominates and the slope is positive, so the minimum lies at a larger thickness.

\textbf{Student:} And my shortcut of equal terms?

\textbf{Lecturer:} It fails here. At the new optimum \eqref{eq:padslope} gives a transit term \(d^2/p^2=q(q+sd)/d^2\), while the \(RC\) term is \((q+sd)^2/d^2\). The second exceeds the first by the factor \(1+sd/q\). With \(s=0\) the factor is 1, and your equality returns together with \eqref{eq:dopt}.